# Why inversion-bias gate leakage saturates in capacitors but not in transistors

**Question.** An MOS capacitor on p-type silicon and an n-channel transistor have the same gate stack, with an oxide thin enough for direct tunnelling. Both gates are biased positive, into inversion. Why can the capacitor's leakage stop at the rate at which silicon generates electrons thermally, while the transistor's does not?

**Answer.** Electrons that tunnel into the gate must be replaced. In the transistor, source and drain replace them. In a capacitor kept in the dark, with no contact to its inversion layer, thermal generation must do so. If the oxide could pass more than generation supplies, the layer loses electrons until the two rates agree. To see what "loses electrons" means, we follow the electron Fermi level.

## One free variable: the electron Fermi level

Take the substrate as the zero of potential and let the gate be at $V_G$. The substrate's hole Fermi level is $E_{Fp}$. The surface electrons have their own quasi-Fermi level, lower by $qV$, and the gate Fermi level is lower by $qV_G$:

$$E_{Fn}=E_{Fp}-qV,\qquad E_{Fg}=E_{Fp}-qV_G .$$

Subtracting gives

$$E_{Fn}-E_{Fg}=q(V_G-V).$$

At $V=0$ the inversion layer is in equilibrium with the substrate; at $V=V_G$ it is in equilibrium with the gate, and net tunnelling vanishes. Current density $J$ is counted positive when electrons leave the silicon.

Let $\psi$ be the band bending, zero in the bulk and $\psi_s$ at the surface, and $V_{ox}$ the oxide voltage. Then

$$V_G-V_{FB}=\psi_s+V_{ox},\qquad C_{ox}V_{ox}=\varepsilon_sF_s ,$$

where $V_{FB}$ is the flat-band voltage, $C_{ox}$ the oxide capacitance per area and $F_s$ the surface field in the silicon. With $F=-d\psi/dx$, Poisson's equation $dF/dx=q(p-n-N_a)/\varepsilon_s$ becomes $F\,dF=(q/\varepsilon_s)(N_a+n-p)\,d\psi$, so

$$F^2(\psi,V)=\frac{2q}{\varepsilon_s}\int_0^{\psi}(N_a+n-p)\,d\psi' .$$

Raising $V$ lowers $n$ at a given $\psi$, and hence lowers $F$. At fixed $V_G$ the sum $\psi_s+\varepsilon_sF_s/C_{ox}$ is fixed, so $\psi_s$ must grow and $V_{ox}$ must fall. This is deep depletion: voltage moves from the oxide into the silicon.

## What the oxide can pass

Measure energy from the conduction-band edge at the silicon surface. The current carried by states in $d^3k$ is $2q\,v_x f\,T\,d^3k/(2\pi)^3$, where $f$ is the occupation and $T$ the transmission. Use $v_x\,dk_x=dE/\hbar$ for the normal motion and $d^2k=2\pi m_\parallel\,dE_t/\hbar^2$ for the transverse motion. The transverse integral of the Fermi function is $kT\ln(1+e^{(E_F-E)/kT})$. Gate-to-silicon flow is subtracted, giving

$$J_t=A\int_0^\infty T(E)\left[\ln\!\left(1+e^{(E_{Fn}-E)/kT}\right)-\ln\!\left(1+e^{(E_{Fg}-E)/kT}\right)\right]\frac{dE}{kT},$$

$$A=\frac{q\,m_s(kT)^2}{2\pi^2\hbar^3},$$

where $m_s$ is the transverse mass summed over the silicon valleys. In the WKB approximation $T=\exp(-2\int\kappa\,dx)$. For an oxide of thickness $t$ and barrier $\phi_B$, the barrier falls linearly by $qV_{ox}$, and integrating its square root gives

$$T(E)=\exp\left\{-\frac{4\sqrt{2m_{ox}}}{3\hbar}\frac{t}{qV_{ox}}\left[(\phi_B-E)^{3/2}-(\phi_B-E-qV_{ox})^{3/2}\right]\right\}.$$

This form holds while the barrier stays above the electron's energy throughout the oxide.

## What the silicon can supply

For midgap traps with equal electron and hole lifetimes $\tau$, the net generation rate is

$$G=\frac{n_i^2-np}{\tau(n+p+2n_i)},\qquad np=n_i^2e^{-V/v_T},\qquad v_T=\frac{kT}{q}.$$

Here both Fermi levels are taken as flat across the depleted region. The electron level must in fact slope to carry electrons to the surface, but the density needed to carry this current is far below $n_i$, so $G$ is hardly affected. At $V=0$ the rate vanishes. For $V\gg v_T$ there is a zone where $n$ and $p$ are both far below $n_i$, and there $G=n_i/2\tau$. With $p=N_ae^{-\psi/v_T}$ and $n=(n_i^2/N_a)e^{(\psi-V)/v_T}$, its edges $p=n_i$ and $n=n_i$ lie at

$$\psi=\phi_F\quad\text{and}\quad\psi=\phi_F+V,\qquad \phi_F=v_T\ln(N_a/n_i).$$

The edges are not sharp. With $a=(\psi-\phi_F)/v_T$, the rate near the first edge varies as $1/(2+e^{-a})$, whose integral up to $a\gg1$ is $\tfrac12\ln(1+2e^a)\approx\tfrac12(a+\ln2)$. Each edge therefore moves outward by $v_T\ln2$.

In the depleted region, Poisson's integral gives $F^2=2qN_a(\psi-v_T)/\varepsilon_s$. Integrating $dx=d\psi/F$ in magnitude between the edges gives the generating width

$$W_g=\sqrt{\frac{2\varepsilon_s}{qN_a}}\left[\sqrt{\phi_F+V+v_T\ln2-v_T}-\sqrt{\phi_F-v_T\ln2-v_T}\right],$$

$$J_{gen}\approx\frac{qn_iW_g}{2\tau}.$$

This requires the surface electron density to exceed $n_i$; otherwise the zone ends at the surface itself. Diffusion from the neutral bulk adds a term proportional to $n_i^2/\sqrt{\tau}$. It is about $10^{-4}$ of the total in the example below, but its share grows with lifetime and temperature, to roughly a quarter of $J_{gen}$ for $\tau=1$ ms at 358 K.

## The balance, and why it saturates

The capacitor's steady state is $J_t(V_G,V)=J_{gen}(V)$. At $V=0$ tunnelling is positive and generation zero; at $V=V_G$ the reverse holds. For the example below, at 41 equally spaced values of $V$ between these ends, $J_t$ falls and $J_{gen}$ rises throughout, which indicates a single crossing.

Where is it? Once the surface electrons are dilute, $\ln(1+e^u)\approx e^u$ for both terms in $J_t$. The factor $e^{(V_G-V)/v_T}$ then comes out of the integral:

$$J_t\approx J_g\left(e^{(V_G-V)/v_T}-1\right),$$

where $J_g$ is the one-way return flux from the gate. Equating this to $J_{gen}$ and solving,

$$V_G-V=v_T\ln\!\left(1+\frac{J_{gen}}{J_g}\right).$$

The barrier enters through a logarithm. As long as this difference is small beside $V_G$, the generating width, and with it the current, hardly depends on the oxide's transparency. The surface electrons are now dilute but have not vanished: they have nearly reached equilibrium with the gate.

## Numbers for a 1.5 nm oxide

Take $V_G=1.0$ V, $T=300$ K, $N_a=10^{17}$ cm$^{-3}$, $\tau=1$ μs and $n_i=1.056\times10^{10}$ cm$^{-3}$. The relative permittivities are 11.7 for silicon and 3.9 for the oxide, with $\phi_B=3.10$ eV and $m_{ox}=0.50\,m_0$. The gate work function is 4.20 eV and the silicon affinity 4.05 eV. The bulk conduction edge lies 0.976 eV above $E_{Fp}$, so $V_{FB}=4.20-4.05-0.976=-0.826$ V.

**Transistor.** With $V=0$, the solution is $\psi_s=1.076$ V and $V_{ox}=0.751$ V. The electron Fermi level is $1.076-0.976=0.100$ eV above the surface band edge, and the layer holds $9.69\times10^{12}$ electrons/cm². At the band edge the tunnelling exponent is

$$4.83\times\frac{1.5}{0.751}\left(3.10^{3/2}-2.349^{3/2}\right)\approx17.9,$$

so $T(0)\approx1.7\times10^{-8}$. The full energy integral is $1.735\times10^{-7}$; multiplied by $A=2.278\times10^7$ A/cm², it gives $J=3.95$ A/cm².

**Capacitor.** The balance gives $V_G-V=0.018$ mV, $\psi_s=1.723$ V and $V_{ox}=0.103$ V. For the generating width,

$$W_g=113.7\left(\sqrt{1.407}-\sqrt{0.371}\right)\ \text{nm}\approx65.6\ \text{nm},$$

$$J_{gen}=\frac{(1.602\times10^{-19})(1.056\times10^{10})(65.6\times10^{-7})}{2\times10^{-6}}\approx5.55\times10^{-9}\ \text{A/cm}^2 .$$

Direct integration of the generation rate, with diffusion included, gives $5.56\times10^{-9}$ A/cm². The transistor leaks $7\times10^8$ times more.

The electron density differs by much less, a factor of about $5\times10^4$. The rest has two causes. First, each remaining electron escapes less often: the smaller $V_{ox}$ makes the oxide less transparent, and the electrons strike it less often, because the weaker silicon field lets them spread over a greater depth and, no longer degenerate, they move more slowly on average. Second, the return flux cancels nearly all of what does escape. From the balance, $J_g=5.56\times10^{-9}/(e^{0.0180/25.85}-1)\approx8\times10^{-6}$ A/cm², some 1400 times the net current.

Three changes, each made with the other settings fixed, identify the bottleneck:

- Cutting the transparency a thousandfold at the same capacitance, as a high-k stack may do, cuts the transistor current a thousandfold because $J_t$ is proportional to $T$. The capacitor current changes by 1%.
- Cutting the lifetime tenfold raises the capacitor current by a factor of 10.0.
- Light supplying $10^{-4}$ A/cm² raises the capacitor current to that value. The logarithmic law predicts $V_G-V=25.85\ln(1+10^{-4}/8\times10^{-6})\approx67$ mV; the full solution gives 68 mV.

## Where the ceiling bends or disappears

The ceiling is not flat in gate voltage. Since $V\approx V_G$, the zone widens with bias: from 0.4 to 1.0 V the capacitor current doubles, while the transistor's rises 20-fold. At 2.0 V the capacitor carries $9.1\times10^{-9}$ A/cm².

Nor does a thick oxide reach it. At 3.0 nm the splitting is 0.384 V, the generating zone is narrower, and the current is $2.7\times10^{-9}$ A/cm². At 4.0 nm both devices carry $1.35\times10^{-13}$ A/cm²: tunnelling is now the bottleneck, and generation maintains the layer with $V$ near zero. The transistor current equals the 1.5 nm capacitor's ceiling at an oxide thickness of 3.13 nm.

## How well source and drain supply the layer

Source and drain, tied to the substrate, are electron reservoirs that set $V=0$ at the channel ends. Inside, electrons need a Fermi-level gradient to flow. Let $y$ be the distance from the middle of a channel of length $L$, $\mu$ the mobility and $Q_n$ the magnitude of the electron charge per area. By symmetry no current crosses the middle, so the supply current per width at $y$ equals the leakage between $0$ and $y$:

$$-\mu Q_n\frac{dV}{dy}=Jy .$$

Integrating to $V=0$ at $y=L/2$, with $J$ and $Q_n$ nearly uniform,

$$V_{mid}=\frac{JL^2}{8\mu Q_n}.$$

For $L=1$ μm and $\mu=200$ cm²/Vs, $Q_n=1.552\times10^{-6}$ C/cm² and

$$V_{mid}=\frac{3.952\times10^{-8}}{8(200)(1.552\times10^{-6})}\approx16\ \text{μV}.$$

The contacts hold the whole layer near equilibrium with the substrate. This is conditional on length. Solving the channel with $J$ and $Q_n$ varying with $V$ gives $V_{mid}=kT/q$ at 42 μm. At 199 μm, $V_{mid}$ is 300 mV and the mean leakage is 49% of its full value: the centre has begun to lose oxide voltage as the capacitor does. It is still fed from the contacts, however: it leaks about 1.2 A/cm², eight decades above the capacitor's ceiling, and generation supplies a negligible part of that.

## Beside real devices

These are rough values for silicon with a thin SiO₂ gate oxide. A leakage of a few A/cm² at 1 V is of the usual order for 1.5 nm. Lifetimes vary by orders of magnitude, carrying the ceiling with them. Scaled transistors are often doped more heavily than assumed here. In a capacitor with such doping, the stronger silicon field in deep depletion can raise generation by orders of magnitude, through traps and from band to band, so the ceiling computed here does not carry over to it. Among the effects estimated for the capacitor, the largest at 300 K is tunnelling through traps in the silicon's field, which would multiply generation at 1.0 V by about 3.6 for an assumed tunnelling mass of $0.25\,m_0$ (4.2 for $0.19\,m_0$, 2.6 for $0.5\,m_0$). The factor grows with bias, so it would also steepen the rise from 0.4 to 1.0 V, from twofold to about 2.4-fold. Operation at 358 K would multiply it by about 44 at fixed width and fixed band gap, and by nearly 60 once the gap's narrowing with temperature is included. For the transistor, confinement raises the band-edge transparency by about 1.7, while electrons confined to the two lowest valleys would have only 18% of the assumed supply mass, so its current is uncertain by a factor of several. At the doping and lifetime used here, none of these estimated effects closes the gap of nearly nine decades. Stray light, or an inversion layer extending beyond the gate edge, can raise a real capacitor's current well above the ceiling, because either one supplies electrons as a source does. The remaining values are in the numerical output.

## Numbers as computed

```
T 300 K; kT/q 25.85 mV; VG 1.0 V; oxide 1.5 nm
doping 1.0e+17 cm^-3; ni 1.056e+10 cm^-3; lifetime 1.0 us
Nc 2.8e+19, Nv 2.6e+19 cm^-3; gap 1.12 eV
gate work function 4.20 eV; Si affinity 4.05 eV
oxide barrier 3.10 eV; oxide mass 0.50 m0
supply mass 2.106 m0; prefactor A 2.278e+07 A/cm2
flat-band voltage -0.826 V; phi_F 0.415 V; phi_c 0.976 V
mobility 200 cm2/Vs; diffusivity 20 cm2/s
Transistor, V = 0:
  band bending 1.076 V; oxide voltage 0.751 V
  electron density 9.686e+12 cm^-2; J 3.952e+00 A/cm2
  J by double energy integral 3.952e+00 A/cm2
Capacitor, V floating:
  V 0.999982 V; VG-V 0.0180 mV
  band bending 1.723 V; oxide voltage 0.103 V
  electron density 1.782e+08 cm^-2; J 5.557e-09 A/cm2
  surface electrons 1.568e+15 cm^-3
  generating width 65.6 nm; formula J 5.546e-09 A/cm2
  diffusion part 7.98e-13 A/cm2
current ratio transistor/capacitor 7.11e+08
full layer: drain time 0.393 us; refill time 279 s
transparency x 0.001: capacitor J x 0.990; V 0.986 V
lifetime / 10: capacitor J x 9.998
light supply 1e-4 A/cm2: J 1.000e-04 A/cm2; V 0.932 V
oxide nm | transistor A/cm2 | capacitor A/cm2 | capacitor V
  1.2 | 1.895e+02 | 5.558e-09 | 1.0000
  1.5 | 3.952e+00 | 5.557e-09 | 1.0000
  2.0 | 6.997e-03 | 5.472e-09 | 0.9791
  3.0 | 2.804e-08 | 2.702e-09 | 0.3840
  3.5 | 6.054e-11 | 5.913e-11 | 0.0039
  4.0 | 1.353e-13 | 1.353e-13 | 0.0000
transistor J equals 1.5 nm capacitor J at oxide 3.13 nm
VG in V | transistor A/cm2 | capacitor A/cm2 (1.5 nm)
  0.4 | 1.932e-01 | 2.788e-09
  0.6 | 7.082e-01 | 3.800e-09
  0.8 | 1.816e+00 | 4.715e-09
  1.0 | 3.952e+00 | 5.557e-09
rise 0.4 to 1.0 V: transistor x 20.5; capacitor x 1.99
capacitor at VG 2.0 V: 9.070e-09 A/cm2
1 um channel: mid-channel splitting 15.92 uV
mid splitting mV | channel length um | mean J / full J
  1.00 | 7.94 | 0.9976
  25.85 | 41.54 | 0.9393
  300.00 | 198.83 | 0.4856
length formula at 1 mV: 7.93 um
Neglected effects:
  trap-assisted tunnelling: generation x 3.56
  valence tunnelling: cap 1.4e-17, transistor 2.6e-06 A/cm2
  surface generation at 10 cm/s: 1.1e-13 A/cm2
  Si surface field, capacitor 0.229 MV/cm; band-to-band exp 2.4e-69
  oxide field, transistor 5.00 MV/cm
  confinement level 0.154 eV; transparency x 1.68
  two low valleys' share of supply mass 0.180
  generation at 358 K / 300 K, fixed width: 43.6
  transit electron density / ni: 3.3e-07
```
